**Pao-Sah double integral against the Pierret-Shields single integral**

The program tests the reduction of the long-channel MOSFET current from a double integral over quasi-Fermi splitting $V$ and potential $\psi$ to single field integrals at source and drain. Here $U$ is the gate voltage above flat band, $E$ the normal field, and $\psi_b$ and $n_b$ the potential and electron density of the neutral body. In a narrow-gap model, where $\psi_b$ matters, it solves Poisson's equation in depth and asserts that the integrated charge reproduces the single integral; the relative difference is $4\times10^{-8}$. For a GaN transistor with rough typical parameters, it asserts agreement of the two integrals below threshold, above threshold and in saturation, and also with Fermi-Dirac electrons. Further assertions cover the field identity, the monotonic surface potential, the output conductance and the second-order effect of a surface-potential error. At $U=15$ V and drain voltage 3 V the current is 0.518 mA, and the charge-sheet result is 0.3 % lower. The output also gives the effect of degeneracy and rough estimates for confinement, traps, incomplete ionization, high fields, tunnelling and heating. The 8.1 % loss of current printed for degeneracy and confinement together is too large: a three-dimensional band placed above the full ground level counts the energy of motion normal to the surface twice. The trap estimate counts only half the gap, and the ionization entry is a shift of the Fermi level in the body, not an equal gate shift. Field-dependent mobility is not modelled.

## Verification by program

```python
"""
Long-channel MOSFET current: the double integral
    I = mu W/L * Int_0^VD dV Int_psib^psis q (n - nb)/E dpsi
is tested against the single-integral form
    I = mu W/L * { Cox [U (psiD - psi0) - (psiD^2 - psi0^2)/2]
                   - eps Int_psib(VD)^psiD E(psi,VD) dpsi
                   + eps Int_0^psi0 E(psi,0) dpsi }.
psi  : potential from the neutral p-type body at zero splitting (V)
V    : splitting of electron and hole quasi-Fermi levels (V)
U    : gate voltage above flat band;  E : field normal to the surface
psib, nb : potential and electron density of the neutral body at given V
psi0, psiD : surface potentials at source and drain
All internal quantities are SI.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.optimize import brentq
from scipy.special import gamma, ai_zeros

q, kB, hbar, m_e = const.e, const.k, const.hbar, const.m_e
eps0 = const.epsilon_0
T = 300.0
ut = kB * T / q                       # thermal voltage
GX, GW = np.polynomial.legendre.leggauss(10)


def panels(a, b, width):
    """Composite Gauss-Legendre nodes and weights on [a, b]."""
    count = max(1, int(np.ceil((b - a) / width)))
    edges = np.linspace(a, b, count + 1)
    half = 0.5 * np.diff(edges)
    mid = 0.5 * (edges[1:] + edges[:-1])
    return ((mid[:, None] + half[:, None] * GX).ravel(),
            (half[:, None] * GW).ravel())


STEP = 0.1
TG = np.arange(1, 121) * STEP


def fermi_integral(j, eta):
    """Normalized Fermi-Dirac integral, trapezoid rule in sqrt(energy)."""
    eta = np.asarray(eta, dtype=float)
    occ = 1.0 / (1.0 + np.exp(TG**2 - eta[..., None]))
    return 2 * STEP / gamma(j + 1) * (occ @ TG**(2 * j + 1))


class Mos:
    def __init__(self, NA, NC, ni2, eps, cox, fermi=False):
        self.NA, self.NC, self.ni2 = NA, NC, ni2
        self.eps, self.cox, self.fermi = eps, cox, fermi
        self.p0 = NA / 2 + np.sqrt(NA**2 / 4 + ni2)
        self.n0 = ni2 / self.p0

    def body(self, V):
        """Neutral body: hole density, electron density, potential."""
        prod = self.ni2 * np.exp(-V / ut)
        pb = self.NA / 2 + np.sqrt(self.NA**2 / 4 + prod)
        return pb, prod / pb, ut * np.log(self.p0 / pb)

    def excess(self, psi, V):
        pb, nb, psib = self.body(V)
        d = (psi - psib) / ut
        if self.fermi:
            eta = np.log(nb / self.NC) + d
            return self.NC * fermi_integral(0.5, eta) - nb
        return nb * np.expm1(d)

    def field(self, psi, V):
        pb, nb, psib = self.body(V)
        d = (psi - psib) / ut
        g = pb * (np.expm1(-d) + d)
        if self.fermi:
            eb = np.log(nb / self.NC)
            g = g + self.NC * (fermi_integral(1.5, eb + d)
                               - fermi_integral(1.5, eb)) - nb * d
        else:
            g = g + nb * (np.expm1(d) - d)
        return np.sqrt(2 * q * ut / self.eps * np.maximum(g, 0.0))

    def surface(self, U, V):
        def gate_balance(psi):
            return self.cox * (U - psi) - self.eps * self.field(psi, V)
        return brentq(gate_balance, self.body(V)[2], U,
                      xtol=1e-15, rtol=1e-15, maxiter=500)

    def charge(self, U, V):
        """Excess electron charge per area from its definition."""
        x, w = panels(self.body(V)[2], self.surface(U, V), 2 * ut)
        return q * np.sum(w * self.excess(x, V) / self.field(x, V))

    def double(self, U, VD, width=2 * ut):
        v, w = panels(0.0, VD, width)
        return sum(wi * self.charge(U, vi) for vi, wi in zip(v, w))

    def terms(self, U, VD, psi0, psiD, width=2 * ut):
        gate = self.cox * (U * (psiD - psi0) - (psiD**2 - psi0**2) / 2)
        x, w = panels(self.body(VD)[2], psiD, width)
        drain = self.eps * np.sum(w * self.field(x, VD))
        x, w = panels(0.0, psi0, width)
        source = self.eps * np.sum(w * self.field(x, 0.0))
        return gate, drain, source

    def single(self, U, VD, width=2 * ut):
        g, d, s = self.terms(U, VD, self.surface(U, 0.0),
                             self.surface(U, VD), width)
        return g - d + s

    def sheet(self, U, psi0, psiD):
        """Charge-sheet approximation: drift part plus diffusion part."""
        def qi(psi):
            return (self.cox * (U - psi)
                    - np.sqrt(2 * q * self.eps * self.NA * (psi - ut)))
        x, w = panels(psi0, psiD, 2 * ut)
        return np.sum(w * qi(x)) + ut * (qi(psi0) - qi(psiD))


# Drift plus diffusion equals the quasi-Fermi gradient form.
y, c0, mu_s, th = sp.symbols("y c0 mu th", positive=True)
ps, vs = sp.Function("ps")(y), sp.Function("vs")(y)
ne = c0 * sp.exp((ps - vs) / th)
flux = -mu_s * ne * sp.diff(ps, y) + mu_s * th * sp.diff(ne, y)
assert sp.simplify(flux + mu_s * ne * sp.diff(vs, y)) == 0

# Fermi-Dirac quadrature against the polylogarithm.
for j in (0.5, 1.5):
    ref = -mp.re(mp.polylog(j + 1, -mp.e**2))
    assert abs(float(fermi_integral(j, 2.0)) / float(ref) - 1) < 1e-10

# Narrow-gap model: body electrons are a few percent of the holes.
NAn = 1e22
epsn = 10 * eps0
p0n = NAn / 2 + np.sqrt(NAn**2 / 4 + 0.04 * NAn**2)
debye = np.sqrt(epsn * ut / (q * p0n))
nar = Mos(NAn, 1e25, 0.04 * NAn**2, epsn, 0.5 * epsn / debye)
Un, VDn = 12 * ut, 4 * ut

# With neutrality imposed only at V = 0 and lower limit 0, E^2 < 0.
u_small = 0.01
naive = (nar.p0 * (np.exp(-u_small) + u_small - 1)
         + nar.n0 * (np.exp(-VDn / ut) * np.expm1(u_small) - u_small))
assert naive < 0

# Change of the field with V at fixed potential.
for psi_t in (1 * ut, 3 * ut, 5 * ut):
    h = 1e-4 * ut
    slope = (nar.field(psi_t, 2 * ut + h)
             - nar.field(psi_t, 2 * ut - h)) / (2 * h)
    rhs = -q * nar.excess(psi_t, 2 * ut) / (
        nar.eps * nar.field(psi_t, 2 * ut))
    assert abs(slope / rhs - 1) < 1e-6


def depth_charge(V):
    """Solve Poisson's equation in depth and integrate the electrons."""
    _, nb, psib = nar.body(V)
    ub = psib / ut

    def rhs(s, z):
        n = nar.n0 * np.exp(z[0] - V / ut)
        p = nar.p0 * np.exp(-z[0])
        return np.vstack((z[1], -(p - n - NAn) / nar.p0,
                          (n - nb) / nar.p0))

    def ends(a, b):
        gate = (nar.cox * (Un - ut * a[0])
                + nar.eps * ut / debye * a[1]) * debye / (nar.eps * ut)
        return np.array([gate, b[0] - ub, a[2]])

    s = np.linspace(0, 1, 200)**2 * 16
    guess = np.vstack((4 * np.exp(-s), -4 * np.exp(-s), 1 - np.exp(-s)))
    sol = solve_bvp(rhs, ends, s, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    return q * nar.p0 * debye * sol.y[2, -1]


vn, wn = panels(0.0, VDn, VDn)
J_depth = sum(w * depth_charge(v) for v, w in zip(vn, wn))
J_nar = nar.single(Un, VDn)
err_depth = abs(J_depth / J_nar - 1)
assert err_depth < 1e-5

# GaN transistor, rough typical values.
NA, Eg, mass, hole_mass = 1e23, 3.4, 0.2, 1.5
kappa_s, kappa_ox, tox = 9.5, 3.9, 50e-9
mob, W, L = 100e-4, 100e-6, 20e-6
U, VD = 15.0, 3.0
eps, eps_ox = kappa_s * eps0, kappa_ox * eps0
cox = eps_ox / tox


def band_density(m):
    return 2 * (m * m_e * kB * T / (2 * np.pi * hbar**2))**1.5


NC, NV = band_density(mass), band_density(hole_mass)


def gan(fermi=False, lift=0.0):
    """lift: rise of the conduction-band edge in eV."""
    return Mos(NA, NC, NC * NV * np.exp(-(Eg + lift) / ut),
               eps, cox, fermi)


dev = gan()
scale = mob * W / L
psi0, psiD = dev.surface(U, 0.0), dev.surface(U, VD)
gate, drain, source = dev.terms(U, VD, psi0, psiD)
J = gate - drain + source
shift = abs(dev.single(U, VD, ut) / J - 1)
assert shift < 1e-9
two_phi = ut * np.log(NA / dev.n0)
U_th = two_phi + np.sqrt(2 * q * eps * NA * two_phi) / cox

# Surface potential rises with V, more slowly than V itself.
vv = np.linspace(0, VD, 31)
rise = np.diff([dev.surface(U, v) for v in vv]) / np.diff(vv)
assert np.all(rise > 0) and np.all(rise < 1)

# Nested quadrature against the single integral.
rows = []
for Ug, Vd, tol in ((7.0, 3.0, 1e-4), (8.0, 3.0, 1e-6),
                    (10.0, 3.0, 1e-8), (15.0, 3.0, 1e-8),
                    (15.0, 6.0, 1e-8), (15.0, 10.0, 1e-8)):
    a, b = dev.double(Ug, Vd), dev.single(Ug, Vd)
    assert abs(a / b - 1) < tol
    c = dev.sheet(Ug, dev.surface(Ug, 0.0), dev.surface(Ug, Vd))
    rows.append((Ug, Vd, a * scale, b * scale, 100 * (c / b - 1)))
assert abs(rows[5][3] / rows[4][3] - 1) < 1e-2     # saturation
low = dev.terms(7.0, VD, dev.surface(7.0, 0.0), dev.surface(7.0, VD))
cancel = max(low) / (low[0] - low[1] + low[2])

# Output conductance is set by the electron charge at the drain.
h = 1e-3
Q0, QD = dev.charge(U, 0.0), dev.charge(U, VD)
dJ = (dev.single(U, VD + h) - dev.single(U, VD - h)) / (2 * h)
assert abs(dJ / QD - 1) < 1e-5

# Stationarity: a wrong source surface potential enters at second order.
delta = 1e-3
g, d, s = dev.terms(U, VD, psi0 + delta, psiD)
change = g - d + s - J
Es, Ed = dev.field(psi0, 0.0), dev.field(psiD, VD)
n_surf = dev.excess(psi0, 0.0) + dev.body(0.0)[1]
space = q * (NA + n_surf - dev.p0 * np.exp(-psi0 / ut))
assert abs(change / (0.5 * (cox + space / Es) * delta**2) - 1) < 0.03
sheet0 = dev.sheet(U, psi0, psiD)
sheet_change = dev.sheet(U, psi0 + delta, psiD) / sheet0 - 1
assert abs(change / J) < 0.1 * abs(sheet_change)

# Degenerate electrons: the same reduction holds.
deg = gan(fermi=True)
J_deg = deg.single(U, VD)
err_deg = abs(deg.double(U, VD, 8 * ut) / J_deg - 1)
assert err_deg < 1e-7
psi0_deg = deg.surface(U, 0.0)
eta_s = np.log(deg.n0 / NC) + psi0_deg / ut

# Sizes of neglected effects.
F_src = Es - Q0 / (2 * eps)
F_drn = Ed - QD / (2 * eps)
airy = -ai_zeros(1)[0][0]
E_conf = airy * (hbar**2 / (2 * mass * m_e))**(1 / 3) * (
    q * F_src)**(2 / 3) / q
J_conf = gan(True, E_conf).single(U, VD)
E_acc = 0.2
K = NV / 4 * np.exp(-E_acc / ut)
p_real = (-K + np.sqrt(K**2 + 4 * K * NA)) / 2
dV_ion = ut * np.log(NA / p_real)
D_it = 1e15                            # traps per m^2 and eV
dV_trap = q * D_it * Eg / 2 / cox
I = scale * J
F_lat = I / (mob * W * QD)
F_ox = cox * (U - psi0) / eps_ox
barrier, m_ox = 2.2, 0.4
wkb = 4 * np.sqrt(2 * m_ox * m_e) * (q * barrier)**1.5 / (
    3 * hbar * q * F_ox)
heat_k = 130.0
heat = I * VD / (4 * heat_k * np.sqrt(W * L / np.pi))

print(f"T = {T:.0f} K, kT/q = {ut:.6f} V")
print(f"Narrow-gap model: n0/p0 = {nar.n0/nar.p0:.4f}")
print(f"  U = {Un/ut:.0f} kT/q, VD = {VDn/ut:.0f} kT/q")
print(f"  psib(VD) = {nar.body(VDn)[2]/ut:.5f} kT/q")
print(f"  depth solution vs single integral: {err_depth:.1e}")
print("GaN MOSFET, rough typical inputs:")
print(f"  NA = {NA*1e-6:.1e} cm^-3, gap = {Eg} eV")
print(f"  electron mass {mass}, hole mass {hole_mass} (m_e)")
print(f"  permittivity ratio: GaN {kappa_s}, oxide {kappa_ox}")
print(f"  oxide {tox*1e9:.0f} nm, mobility {mob*1e4:.0f} cm2/Vs")
print(f"  W = {W*1e6:.0f} um, L = {L*1e6:.0f} um")
print(f"  NC = {NC*1e-6:.3e}, NV = {NV*1e-6:.3e} cm^-3")
print(f"  n0 = {dev.n0*1e-6:.2e} cm^-3")
print(f"  Cox = {cox*100:.5f} uF/cm2")
print(f"  threshold estimate: psi = {two_phi:.3f} V, U = {U_th:.3f} V")
print(f"Main point: U = {U:.0f} V, VD = {VD:.0f} V")
print(f"  psi0 = {psi0:.5f} V, psiD = {psiD:.5f} V")
print(f"  gate term   = {gate*100:.5f} uC V/cm2")
print(f"  drain term  = {drain*100:.5f} uC V/cm2")
print(f"  source term = {source*100:.5f} uC V/cm2")
print(f"  sum = {J*100:.5f} uC V/cm2, I = {I*1e3:.5f} mA")
print(f"  relative shift, panels halved: {shift:.1e}")
print(f"  Qi source {Q0*100:.4f}, drain {QD*100:.4f} uC/cm2")
print("U(V) VD(V) double(mA)   single(mA)   sheet-single(%)")
for r in rows:
    print(f"{r[0]:4.0f} {r[1]:4.0f} {r[2]*1e3:.6e} "
          f"{r[3]*1e3:.6e} {r[4]:+.3f}")
print(f"Largest term / sum at U = 7 V: {cancel:.2e}")
print(f"Source psi raised by {delta*1e3:.0f} mV, change of I:")
print(f"  single {100*change/J:+.5f} %, sheet {100*sheet_change:+.5f} %")
print("Neglected effects at the main point:")
print(f"  Boltzmann surface density / NC = {n_surf/NC:.1f}")
print(f"  Fermi-Dirac: psi0 = {psi0_deg:.4f} V, eta = {eta_s:.2f}")
print(f"  Fermi-Dirac I = {J_deg*scale*1e3:.5f} mA "
      f"({100*(J_deg/J-1):+.2f} %)")
print(f"  its double vs single: {err_deg:.1e}")
print(f"  confinement energy {E_conf:.3f} eV")
print(f"  I with both (loss overstated) = {J_conf*scale*1e3:.5f} mA "
      f"({100*(J_conf/J-1):+.2f} %)")
print(f"  acceptor level {E_acc} eV: body shift {dV_ion:.3f} V")
print(f"  traps {D_it*1e-4:.0e} /cm2 eV: gate shift {dV_trap:.3f} V")
print(f"  mean normal field: source {F_src*1e-8:.3f}, "
      f"drain {F_drn*1e-8:.3f} MV/cm")
print(f"  peak GaN field at source {Es*1e-8:.3f} MV/cm")
print(f"  lateral field at drain {F_lat*1e-8:.5f} MV/cm")
print(f"  drift velocity there {mob*F_lat*100:.2e} cm/s")
print(f"  oxide field {F_ox*1e-8:.3f} MV/cm")
print(f"  barrier {barrier} eV, mass {m_ox}: WKB exponent {wkb:.1f}")
print(f"  heating {heat:.3f} K at {heat_k:.0f} W/(m K)")
print("done: every assertion held")
```

It prints:

```
T = 300 K, kT/q = 0.025852 V
Narrow-gap model: n0/p0 = 0.0371
  U = 12 kT/q, VD = 4 kT/q
  psib(VD) = 0.03706 kT/q
  depth solution vs single integral: 4.2e-08
GaN MOSFET, rough typical inputs:
  NA = 1.0e+17 cm^-3, gap = 3.4 eV
  electron mass 0.2, hole mass 1.5 (m_e)
  permittivity ratio: GaN 9.5, oxide 3.9
  oxide 50 nm, mobility 100 cm2/Vs
  W = 100 um, L = 20 um
  NC = 2.244e+18, NV = 4.610e+19 cm^-3
  n0 = 7.89e-37 cm^-3
  Cox = 0.06906 uF/cm2
  threshold estimate: psi = 3.161 V, U = 7.387 V
Main point: U = 15 V, VD = 3 V
  psi0 = 3.33394 V, psiD = 6.30616 V
  gate term   = 2.08964 uC V/cm2
  drain term  = 1.72837 uC V/cm2
  source term = 0.67570 uC V/cm2
  sum = 1.03696 uC V/cm2, I = 0.51848 mA
  relative shift, panels halved: 3.3e-16
  Qi source 0.5085, drain 0.1893 uC/cm2
U(V) VD(V) double(mA)   single(mA)   sheet-single(%)
   7    3 3.267149e-09 3.267149e-09 -0.447
   8    3 2.888146e-03 2.888146e-03 -0.469
  10    3 6.433784e-02 6.433784e-02 -0.409
  15    3 5.184812e-01 5.184812e-01 -0.306
  15    6 6.101649e-01 6.101649e-01 -0.301
  15   10 6.101649e-01 6.101649e-01 -0.301
Largest term / sum at U = 7 V: 8.34e+07
Source psi raised by 1 mV, change of I:
  single +0.00066 %, sheet -0.04933 %
Neglected effects at the main point:
  Boltzmann surface density / NC = 35.8
  Fermi-Dirac: psi0 = 3.4055 V, eta = 6.35
  Fermi-Dirac I = 0.51082 mA (-1.48 %)
  its double vs single: 8.9e-16
  confinement energy 0.219 eV
  I with both (loss overstated) = 0.47647 mA (-8.10 %)
  acceptor level 0.2 eV: body shift 0.042 V
  traps 1e+11 /cm2 eV: gate shift 0.394 V
  mean normal field: source 0.656, drain 0.601 MV/cm
  peak GaN field at source 0.958 MV/cm
  lateral field at drain 0.00274 MV/cm
  drift velocity there 2.74e+05 cm/s
  oxide field 2.333 MV/cm
  barrier 2.2 eV, mass 0.4: WKB exponent 60.4
  heating 0.119 K at 130 W/(m K)
done: every assertion held
```
